# Barrier Step Coverage in a Trench from One Thiele Modulus: verification in Python

```python
"""Barrier deposition in a trench: diffusion with first-order wall reaction.
Result under test: c(z)/c0 = cosh(phi*(1-z/L))/cosh(phi), coverage = 1/cosh(phi),
phi = L*sqrt(2*k/(w*D)).  w width, L depth, A = L/w, c precursor density,
c0 its mouth value, k wall reaction velocity, D diffusivity, s sticking
probability, v mean thermal speed.  Closure: k = s*v/4 and D = 2*w*v/3.
Dimensionless solvers use w = 1 and v = 1 unless a width is supplied.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def thiele(aspect, sticking):
    reaction, diffusion = sticking / 4, 2 / 3
    return aspect * np.sqrt(2 * reaction / diffusion)


def solve_2d(aspect, sticking, reactive_floor, nx=16, nz=400):
    """Finite volumes on half the trench; returns the width-averaged profile."""
    diffusion, reaction = 2 / 3, sticking / 4
    dx, dz = 0.5 / nx, aspect / nz
    index = np.arange(nx * nz).reshape(nz, nx)
    diagonal = np.zeros((nz, nx))
    source = np.zeros((nz, nx))
    gx, gz = diffusion * dz / dx, diffusion * dx / dz
    diagonal[:, :-1] += gx
    diagonal[:, 1:] += gx
    diagonal[:-1] += gz
    diagonal[1:] += gz
    wall_velocity = 1 / (dx / (2 * diffusion) + 1 / reaction)
    diagonal[:, -1] += wall_velocity * dz
    diagonal[0] += 2 * gz
    source[0] += 2 * gz
    if reactive_floor:
        diagonal[-1] += dx / (dz / (2 * diffusion) + 1 / reaction)
    left, right = index[:, :-1].ravel(), index[:, 1:].ravel()
    upper, lower = index[:-1].ravel(), index[1:].ravel()
    rows = np.concatenate([index.ravel(), left, right, upper, lower])
    cols = np.concatenate([index.ravel(), right, left, lower, upper])
    vals = np.concatenate([diagonal.ravel(), -gx * np.ones(2 * left.size),
                           -gz * np.ones(2 * upper.size)])
    matrix = coo_matrix((vals, (rows, cols))).tocsc()
    density = spsolve(matrix, source.ravel()).reshape(nz, nx)
    z_relative = (np.arange(nz) + 0.5) / nz
    mean_uptake = np.mean(wall_velocity * density[:, -1]) / reaction
    return z_relative, density.mean(axis=1), mean_uptake


def solve_1d(widths, depth, sticking):
    """Slice balance with local width and D = 2*w*v/3; inert floor."""
    n = len(widths)
    dz = depth / n
    face = 0.5 * (widths[1:] + widths[:-1])
    link = (2 / 3) * face**2 / dz
    mouth = (4 / 3) * widths[0]**2 / dz
    bands = np.zeros((3, n))
    bands[1] = 2 * (sticking / 4) * dz
    bands[1, :-1] += link
    bands[1, 1:] += link
    bands[1, 0] += mouth
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    rhs = np.zeros(n)
    rhs[0] = mouth
    return solve_banded((1, 1), bands, rhs)


def free_molecular(aspect, wall_sticking, floor_sticking, per_width=10):
    """Diffuse re-emission between strips; view factors by crossed strings."""
    n = int(round(aspect * per_width))
    z = np.linspace(0, aspect, n + 1)
    x = np.linspace(0, 1, per_width + 1)
    start = np.vstack([np.c_[0 * z[:-1], z[:-1]],
                       np.c_[0 * z[:-1] + 1, z[:-1]],
                       np.c_[x[:-1], 0 * x[:-1] + aspect], [[0, 0]]])
    end = np.vstack([np.c_[0 * z[1:], z[1:]],
                     np.c_[0 * z[1:] + 1, z[1:]],
                     np.c_[x[1:], 0 * x[1:] + aspect], [[1, 0]]])

    def distance(a, b):
        return np.hypot(a[:, None, 0] - b[None, :, 0],
                        a[:, None, 1] - b[None, :, 1])

    length = np.hypot(*(end - start).T)
    view = np.abs(distance(start, start) + distance(end, end)
                  - distance(start, end) - distance(end, start))
    view /= 2 * length[:, None]
    np.fill_diagonal(view, 0)
    assert np.max(np.abs(view.sum(axis=1) - 1)) < 1e-8
    reflect = np.r_[np.full(2 * n, 1 - wall_sticking),
                    np.full(per_width, 1 - floor_sticking), 0]
    incident = np.linalg.solve(np.eye(len(length)) - view * reflect,
                               view[:, -1])
    absorbed = np.sum(length[:-1] * (1 - reflect[:-1]) * incident[:-1])
    assert abs(absorbed + incident[-1] - 1) < 1e-7
    return incident[:n], incident[2 * n:-1].mean()


# Rough, chosen process values
width_nm, depth_nm = 40.0, 200.0
temperature = 623.0
sticking = 0.02
molar_mass_g = 224.2
precursor_mtorr, total_torr = 1.0, 1.0
collision_diameter_nm = 0.7
film_atoms_cm3 = 3e22
foot_thickness_nm = 2.5
site_saturation = 0.2
target_coverage = 0.90

aspect = depth_nm / width_nm
mass = molar_mass_g * 1e-3 / const.N_A
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
diffusivity = 2 * width_nm * 1e-9 * speed / 3
reaction = sticking * speed / 4
phi = depth_nm * 1e-9 * np.sqrt(2 * reaction / (width_nm * 1e-9 * diffusivity))
coverage = 1 / np.cosh(phi)
mean_coverage = np.tanh(phi) / phi
assert abs(phi - thiele(aspect, sticking)) < 1e-10

# Profile, uptake and floor correction against the two-dimensional solution
largest_profile_error = 0.0
for test_aspect, test_s in [(5, 0.02), (10, 0.005), (20, 0.02)]:
    p = thiele(test_aspect, test_s)
    z, density, uptake = solve_2d(test_aspect, test_s, False)
    error = np.max(np.abs(density - np.cosh(p * (1 - z)) / np.cosh(p)))
    largest_profile_error = max(largest_profile_error, error)
    assert error < 2e-3
    assert abs(uptake - np.tanh(p) / p) < 3e-3
    z, density, _ = solve_2d(test_aspect, test_s, True)
    shift = np.arctanh(p / (2 * test_aspect))
    formula = np.cosh(p * (1 - z) + shift) / np.cosh(p + shift)
    error = np.max(np.abs(density - formula))
    largest_profile_error = max(largest_profile_error, error)
    assert error < 2e-3

# Limits and inverse design against the one-dimensional slice balance
uniform = np.ones(400)
small_phi = thiele(5, 0.001)
assert abs(solve_1d(uniform, 5, 0.001)[-1] - (1 - small_phi**2 / 2)) < 1e-4
large_phi = thiele(50, 0.02)
large_numeric = solve_1d(uniform, 50, 0.02)[-1]
assert abs(large_numeric / (2 * np.exp(-large_phi)) - 1) < 2e-3
target_phi = np.arccosh(1 / target_coverage)
maximum_aspect = target_phi / np.sqrt(3 * sticking / 4)
assert abs(solve_1d(uniform, maximum_aspect, sticking)[-1]
           - target_coverage) < 1e-4

# Reactive floor and mouth depletion against free-molecular transport
floor_shift = np.arctanh(phi / (2 * aspect))
floor_coverage = np.cosh(floor_shift) / np.cosh(phi + floor_shift)
mouth_over_field = 1 / (1 + 2 * diffusivity / (speed * depth_nm * 1e-9)
                        * phi * np.tanh(phi + floor_shift))
foot_over_field = mouth_over_field * floor_coverage
wall_flux, _ = free_molecular(aspect, sticking, sticking)
ballistic_coverage = wall_flux[-1] / wall_flux[0]
assert abs(wall_flux[-1] - foot_over_field) < 0.05

# Same modulus, different trenches: approximate collapse and its drift
collapse = []
for test_aspect in (5, 10, 20):
    test_s = sticking * (aspect / test_aspect)**2
    flux, _ = free_molecular(test_aspect, test_s, test_s)
    collapse.append((test_aspect, test_s, flux[-1] / flux[0]))
    assert abs(collapse[-1][2] - coverage) < 0.08
assert collapse[-1][2] > collapse[0][2]

# Slot diffusivity from transmission through a nonreactive, open slot
slot = []
for test_aspect in (5, 20, 80):
    _, transmission = free_molecular(test_aspect, 0, 1, per_width=5)
    effective_d = test_aspect * transmission / (4 * (1 - transmission))
    slot.append((test_aspect, transmission, effective_d))
assert abs(slot[0][2] / (2 / 3) - 1) < 0.10
assert slot[0][2] < slot[1][2] < slot[2][2]
log_slope = (80 * slot[2][1] - 20 * slot[1][1]) / (4 * np.log(4))
assert abs(log_slope / 0.25 - 1) < 0.15
moment = 2 * quad(lambda u: u**2 / (2 * (1 + u*u)**1.5), 0, 20)[0]
assert abs(moment - (np.arcsinh(20) - 20 / np.sqrt(401))) < 1e-8

# Narrowing while the required film grows
mouth_thickness_nm = foot_thickness_nm / coverage
thickness = np.zeros(400)
growth_steps = 200
for _ in range(growth_steps):
    density = solve_1d(width_nm - 2 * thickness, depth_nm, sticking)
    thickness += mouth_thickness_nm / growth_steps * density
narrowing_coverage = thickness[-1] / mouth_thickness_nm
final_phi = phi * width_nm / (width_nm - 2 * mouth_thickness_nm)
assert 1 / np.cosh(final_phi) < narrowing_coverage < coverage

# Mild site saturation: rate proportional to c/(1+b*c/c0)
x_mesh = np.linspace(0, 1, 81)
guess = np.vstack([np.cosh(phi * (1 - x_mesh)) / np.cosh(phi),
                   -phi * np.sinh(phi * (1 - x_mesh)) / np.cosh(phi)])
saturated = solve_bvp(
    lambda x, y: np.vstack([y[1], phi**2 * y[0] / (1 + site_saturation*y[0])]),
    lambda a, b: np.array([a[0] - 1, b[1]]), x_mesh, guess, tol=1e-7)
assert saturated.success
foot_density = saturated.sol(1)[0]
saturation_coverage = foot_density * (1 + site_saturation) / (
    1 + site_saturation * foot_density)
assert saturation_coverage > coverage

# Growth time and the neglected gas collisions and transient
torr = const.atm / 760
mouth_density = precursor_mtorr * 1e-3 * torr / (const.k * temperature)
growth_nm_s = reaction * mouth_density / (film_atoms_cm3 * 1e6) * 1e9
deposition_time = mouth_thickness_nm / growth_nm_s
diffusion_time = (depth_nm * 1e-9)**2 / diffusivity
free_path = const.k * temperature / (
    np.sqrt(2) * np.pi * (collision_diameter_nm * 1e-9)**2 * total_torr * torr)
knudsen = free_path / (width_nm * 1e-9)
assert knudsen > 10 and diffusion_time < 1e-3 * deposition_time

print(f"trench width, depth: {width_nm:.0f}, {depth_nm:.0f} nm")
print(f"aspect ratio: {aspect:.2f}")
print(f"temperature: {temperature:.0f} K")
print(f"precursor molar mass: {molar_mass_g:.1f} g/mol")
print(f"sticking probability: {sticking:.3f}")
print(f"precursor pressure at mouth: {precursor_mtorr:.1f} mTorr")
print(f"total pressure: {total_torr:.1f} Torr")
print(f"collision diameter: {collision_diameter_nm:.1f} nm")
print(f"film metal-atom density: {film_atoms_cm3:.1e} cm^-3")
print(f"mean thermal speed: {speed:.1f} m/s")
print(f"Knudsen diffusivity: {diffusivity*1e4:.4f} cm^2/s")
print(f"wall reaction velocity: {reaction*100:.1f} cm/s")
print(f"transverse ratio k*w/D: {reaction*width_nm*1e-9/diffusivity:.4f}")
print(f"Thiele modulus: {phi:.4f}")
for fraction in (0.25, 0.50, 0.75):
    value = np.cosh(phi * (1 - fraction)) / np.cosh(phi)
    print(f"c/c0 at z/L={fraction:.2f}: {value:.4f}")
print(f"step coverage, basic model: {coverage:.4f}")
print(f"small-modulus estimate 1-phi^2/2: {1-phi**2/2:.4f}")
print(f"mean sidewall/mouth thickness: {mean_coverage:.4f}")
print(f"required foot thickness: {foot_thickness_nm:.2f} nm")
print(f"required mouth thickness: {mouth_thickness_nm:.3f} nm")
print(f"mouth growth rate: {growth_nm_s:.4f} nm/s")
print(f"deposition time: {deposition_time:.2f} s")
print(f"target coverage: {target_coverage:.2f}")
print(f"modulus at target: {target_phi:.4f}")
print(f"greatest aspect ratio at target, basic model: {maximum_aspect:.3f}")
print(f"largest error of width-averaged profile in 2D tests: {largest_profile_error:.2e}")
print(f"floor shift delta: {floor_shift:.4f}")
print(f"coverage with reactive floor: {floor_coverage:.4f}")
print(f"mouth/field density, diffusion model: {mouth_over_field:.4f}")
print(f"foot/field flux, diffusion model: {foot_over_field:.4f}")
print(f"foot/field flux, free molecular: {wall_flux[-1]:.4f}")
print(f"foot/top coverage, free molecular: {ballistic_coverage:.4f}")
for a, s, value in collapse:
    print(f"same modulus, A={a}, s={s:.5f}: free-molecular coverage {value:.4f}")
for a, transmission, value in slot:
    print(f"open slot A={a}: transmission {transmission:.4f}, D/(w*v) {value:.4f}")
print(f"slope of A*transmission/4 against ln A: {log_slope:.4f}")
print(f"coverage with narrowing: {narrowing_coverage:.4f}")
print(f"foot thickness with narrowing: {thickness[-1]:.3f} nm")
print(f"site saturation parameter b: {site_saturation:.2f}")
print(f"coverage with site saturation: {saturation_coverage:.4f}")
print(f"mean free path in a gas of like molecules: {free_path*1e6:.2f} um")
print(f"Knudsen number from that path: {knudsen:.0f}")
print(f"diffusion time L^2/D: {diffusion_time*1e9:.2f} ns")
print("done: every assertion held")
```

Printed output:

```
trench width, depth: 40, 200 nm
aspect ratio: 5.00
temperature: 623 K
precursor molar mass: 224.2 g/mol
sticking probability: 0.020
precursor pressure at mouth: 1.0 mTorr
total pressure: 1.0 Torr
collision diameter: 0.7 nm
film metal-atom density: 3.0e+22 cm^-3
mean thermal speed: 242.6 m/s
Knudsen diffusivity: 0.0647 cm^2/s
wall reaction velocity: 121.3 cm/s
transverse ratio k*w/D: 0.0075
Thiele modulus: 0.6124
c/c0 at z/L=0.25: 0.9279
c/c0 at z/L=0.50: 0.8775
c/c0 at z/L=0.75: 0.8478
step coverage, basic model: 0.8379
small-modulus estimate 1-phi^2/2: 0.8125
mean sidewall/mouth thickness: 0.8913
required foot thickness: 2.50 nm
required mouth thickness: 2.984 nm
mouth growth rate: 0.6266 nm/s
deposition time: 4.76 s
target coverage: 0.90
modulus at target: 0.4671
greatest aspect ratio at target, basic model: 3.814
largest error of width-averaged profile in 2D tests: 2.74e-04
floor shift delta: 0.0613
coverage with reactive floor: 0.8108
mouth/field density, diffusion model: 0.9125
foot/field flux, diffusion model: 0.7399
foot/field flux, free molecular: 0.7367
foot/top coverage, free molecular: 0.8030
same modulus, A=5, s=0.02000: free-molecular coverage 0.8030
same modulus, A=10, s=0.00500: free-molecular coverage 0.8402
same modulus, A=20, s=0.00125: free-molecular coverage 0.8663
open slot A=5: transmission 0.3571, D/(w*v) 0.6944
open slot A=20: transmission 0.1542, D/(w*v) 0.9113
open slot A=80: transmission 0.0561, D/(w*v) 1.1885
slope of A*transmission/4 against ln A: 0.2532
coverage with narrowing: 0.8167
foot thickness with narrowing: 2.437 nm
site saturation parameter b: 0.20
coverage with site saturation: 0.8800
mean free path in a gas of like molecules: 29.64 um
Knudsen number from that path: 741
diffusion time L^2/D: 6.18 ns
done: every assertion held
```
